BREAK-EVEN OF LOW-TEMPERATURE VOLTAGE SCALING
Margin comments for a cooled FD-SOI control circuit

The statement. A circuit switches a capacitance C. At ambient temperature T₀ its supply is V₀. At T = xT₀, with 0 < x < 1, its supply is V, and a cooler with a fraction η of the Carnot performance removes its heat. If V = xV₀, the wall energy per switching cycle is

E = C V₀² x² [1 + (1 − x)/(ηx)].

For η < 1/2 this lies below the ambient value C V₀² if and only if x < x* = η/(1 − η).

An exponential band tail of width W < kT₀ freezes the subthreshold swing S at nW ln10/q for T ≤ W/k. The supply then stops at wV₀, with w = W/(kT₀), and further cooling raises E. If w < x*, a saving remains for x_L < x < x*, where x_L = 1/[1 + η(1/w² − 1)]. If w ≥ x*, no x gives a saving.


COMMENTS ON THE PREMISES

(a) "C V²". In one cycle the supply delivers the charge CV at the voltage V, hence the energy CV². The capacitor ends in its initial state, so all of this energy has become heat, Q = CV², at the temperature T.

(b) "V scales with x". The design rule is a fixed ratio V/S: the supply spans a fixed number of decades of subthreshold current. Hence V/V₀ = S(T)/S(T₀), and V follows T as long as S does.

(c) "S". Energies E′ are counted from the band edge. The Fermi level lies at −d, a depth d below the edge, and a gate-voltage change ΔV_G moves it by qΔV_G/n, with n constant. The current is taken proportional to the electron density N(d). S is the gate voltage per decade, averaged from d = 0 to large d:

S = (n ln10/q) · lim d/ln[N(0)/N(d)], d → ∞.

If N falls as exp(−d/θ), up to factors whose logarithm grows more slowly than d, then S = nθ ln10/q.

(d) "Band tail". The film is modelled by one two-dimensional subband: the density of states is g₀ for E′ > 0 and g₀ exp(E′/W) for E′ < 0. Tail electrons carry current like band electrons.


ROUTE 1: CARNOT WORK AND THE FERMI INTEGRAL

(1a) "The bracket". A Carnot cooler needs the work Q(T₀ − T)/T to lift Q from T to T₀. The real one needs 1/η times as much, Q(1 − x)/(ηx). The wall supplies Q and this work. With Q = C V₀² x² the stated E follows.

(1b) "Below the ambient value". In units of C V₀², scaling saves 1 − x² in the circuit and costs x(1 − x)/η in the cooler. The net saving is

1 − x² − x(1 − x)/η = (1 − x)[1 + x − x/η].

Since 1 − x > 0, the sign is that of the square bracket, which is positive when x(1 − η) < η. For η < 1/2 this reads x < x* < 1. For 1/2 ≤ η ≤ 1 it holds at every x < 1.

(1c) "Freezes S". First let kT < W and put a = kT/W. Extend the tail exponential over all energies. With u = (E′ + d)/kT,

∫ exp(E′/W)/(1 + eᵘ) dE′ = kT exp(−d/W) ∫ exp(au)/(1 + eᵘ) du = exp(−d/W) πkT/sin(πa).

The last step uses s = eᵘ/(1 + eᵘ), which turns the u-integral into the beta function B(a, 1 − a). The true density of states differs from the extended one above the edge. There the occupation is at most exp[−(E′ + d)/kT], so the correction is at most exp(−d/kT) kT a/(1 − a). Relative to the main term it vanishes as d → ∞, because 1/kT > 1/W. Hence θ = W.

Now let kT > W. Multiply N by exp(d/kT) and let d → ∞. The occupation becomes exp(−E′/kT), and its product with the density of states is integrable on both sides of the edge:

N exp(d/kT)/g₀ → 1/(1/W − 1/kT) + kT = (kT)²/(kT − W).

Hence θ = kT. At kT = W the same integrals give N/g₀ → (d + W) exp(−d/W) to leading order, and the factor d + W leaves θ = W. In all cases θ = max(kT, W), so V/V₀ = max(x, w).

(1d) "Ends the gain". For x < w the supply is wV₀ and

E/(C V₀²) = w²[1 + (1 − x)/(ηx)].

Its derivative with respect to x is −w²/(ηx²), so E rises as x falls. Setting E = C V₀² gives 1/x = 1 + η(1/w² − 1), which is x_L. If w < x*, there is a saving at x = w by (1b), and it lasts down to x_L. If w ≥ x*, there is none at x = w, and colder operation costs more still.

On the scaled branch below x* the derivative of E/(C V₀²) is [1 − 2x(1 − η)]/η > (1 − 2η)/η > 0. There cooling lowers E. For w < x* the minimum therefore sits at x = w, that is, at T = W/k.


ROUTE 2: ENTROPY LEDGER AND BOUNDS

(2a) "The bracket", without Carnot's coefficient. The heat Q carries the entropy Q/T out of the circuit. A reversible cooler creates no entropy, so it delivers the heat T₀Q/T to the ambient. Its work is the difference T₀Q/T − Q, and the real work is 1/η times that. Adding Q,

E = (1/η) T₀Q/T − (1/η − 1) Q.

With Q = C V₀² x² the first product is T₀Q/T = C V₀² x: scaling reduces the heat as x² but the entropy as x. Thus

E/(C V₀²) = x/η − (1/η − 1)x²,

which is the stated formula multiplied out.

(2b) "Below the ambient value", read from a parabola. For η < 1/2 the curve is concave. It reaches the level 1 where

(1/η − 1)x² − x/η + 1 = 0.

One root is x = 1, since the uncooled circuit must return its own energy. The product of the roots is 1/(1/η − 1) = η/(1 − η), so the other root is x*. A concave parabola lies below the level outside its two crossings, and within 0 < x < 1 this means x < x*. The vertex lies midway between the crossings, above x*, so E falls on cooling everywhere below x*.

(2c) "Freezes S", without the Fermi integral. Let h(u) = 1 for u ≤ 0 and h(u) = exp(−u) for u > 0. The Fermi occupation lies between h/2 and h, so N lies between J/2 and J, where J is the density computed with h. J has three parts:

below −d: g₀W exp(−d/W);
from −d to 0: g₀ times the integral of exp[E′/W − (E′ + d)/kT];
above 0: g₀kT exp(−d/kT).

In the middle part the exponent is linear in E′, so its largest value is at an end: −d/W or −d/kT. Let M = exp[−d/max(kT, W)]. Then

g₀ min(kT, W) M ≤ J ≤ g₀(W + kT + d) M.

The prefactors add to ln N at most a term growing as ln d, which disappears on division by d. Hence θ = max(kT, W), with kT = W included.

(2d) "Ends the gain", read from a straight line. Below T = W/k the heat stays at Q = C V₀² w². By (2a), E is then linear in 1/x with the slope C V₀² w²/η > 0. Colder means larger 1/x and larger E. The line reaches C V₀² at 1/x = η/w² + 1 − η, the same x_L. Whether it starts below that level at x = w is decided by (2b): it does if w < x*, and otherwise no saving exists.


WHAT EACH ROUTE ASSUMES

Both routes: C, n and η do not depend on T; V/S is fixed; static current and heat entering through leads are zero; the ambient circuit needs no cooler; the cooler rejects heat at T₀; current is proportional to N; and S is the deep-subthreshold average of (c).

Route 1: Carnot's coefficient is taken as known. The swing needs the Fermi function and the density of states of (d), and yields the prefactors of N as well.

Route 2: the entropy balance of a reversible cooler replaces Carnot's coefficient. The swing needs the occupation and the density of states up to constant factors, and yields no prefactor.


THE CIRCUIT AT 20 K

Take T₀ = 300 K and a model with the assumed values η = 0.1, W = 2.5 meV, n = 1.1 and V₀ = 0.8 V.

"Break-even": x*T₀ = 33.3 K. The circuit has x = 0.0667, below x* = 0.111. Without a tail its supply would be 53.3 mV, its swing 4.37 mV per decade, and its wall energy 0.627 of the ambient value.

"Freeze": W/k = 29.0 K, above the operating temperature. The swing stays at 6.33 mV per decade and the supply at 77.4 mV. The wall energy is 1.32 times the ambient value, so the tail turns the saving into a loss.

"Window": this model saves energy between 25.9 K and 33.3 K, with the lowest ratio, 0.883, at W/k.

"Tolerable tail": setting w²[1 + (1 − x)/(ηx)] = 1 at the operating temperature gives W = 2.18 meV. With the other values kept, a saving at 20 K requires a tail narrower than this.